# How far heat spreads sideways in a silicon film on oxide: verification in Python

```python
"""Lateral decay of heat from a line source in a silicon film on oxide.

Result under test: the film's temperature rise above a cold substrate,
averaged over the film thickness, is
    theta(x) = P*L/(2*ks*ts) * exp(-|x|/L),   L = sqrt(ks*ts*tox/kox)
P: power per source length; ks, ts: conductivity and thickness of the film;
kox, tox: the same for the oxide. SI units inside, engineering units printed.
Independent road: modes of the two-dimensional heat equation, with the
vertical direction discretized and the lateral direction treated exactly.
"""
import numpy as np
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

nm = 1e-9
ks, ts, kox, tox = 50.0, 50 * nm, 1.4, 100 * nm
P = 200.0                     # W/m, equal to 0.2 mW/um
width = 10e-6                 # length of the line source
T0 = 300.0                    # K
# Rough typical values used only to size neglected effects
k_sub = 150.0                 # W/mK, bulk silicon
R_int = 5e-9                  # m2K/W, each silicon-oxide interface
cover = 1000 * nm             # oxide between film and cold metal plane
C_s, C_ox = 1.66e6, 1.65e6    # J/m3K
mfp_bulk = 300 * nm           # heat-carrying phonons in bulk silicon


def length(film, oxide):
    return np.sqrt(ks * film * oxide / kox)


def vertical_operator(film, oxide, top=0.0, resistance=0.0):
    """Finite-volume vertical conduction; the substrate is at zero rise."""
    dz = 2.5 * nm
    n_ox, n_film, n_top = [int(round(t / dz)) for t in (oxide, film, top)]
    k = np.array([kox] * n_ox + [ks] * n_film + [kox] * n_top)
    between = dz / (2 * k[:-1]) + dz / (2 * k[1:])
    between[n_ox - 1] += resistance
    g = 1 / between
    diagonal = np.zeros(len(k))
    diagonal[:-1] += g
    diagonal[1:] += g
    diagonal[0] += 1 / (dz / (2 * k[0]) + resistance)
    if n_top:
        diagonal[-1] += 1 / (dz / (2 * k[-1]))
    matrix = np.diag(diagonal) - np.diag(g, 1) - np.diag(g, -1)
    in_film = np.zeros(len(k))
    in_film[n_ox:n_ox + n_film] = 1 / n_film
    return matrix, k * dz, in_film, dz


def solve_field(*args, **kwargs):
    """Return the slowest decay length and the mean film rise at x >= 0."""
    matrix, k_dz, in_film, _ = vertical_operator(*args, **kwargs)
    q2, modes = eigh(matrix, np.diag(k_dz))
    q = np.sqrt(q2)
    # Half of P enters each side, spread evenly over the film thickness
    amplitude = (modes.T @ (in_film * P / 2)) / q
    film_part = amplitude * (modes.T @ in_film)
    return 1 / q[0], lambda x: float(film_part @ np.exp(-q * x))


def e_fold(profile):
    return brentq(lambda x: profile(x) - profile(0) / np.e, 0, 5000 * nm)


# Main result against the two-dimensional field
L = length(ts, tox)
peak = P * L / (2 * ks * ts)
L_2d, film_rise = solve_field(ts, tox)
assert abs(L_2d / L - 1) < 0.02          # thin-layer error, about one percent
for multiple in (0, 0.5, 1, 2, 3):
    error = film_rise(multiple * L) - peak * np.exp(-multiple)
    assert abs(error) < 0.02 * peak

# Tangent condition and its expansion
q_root = brentq(lambda q: ks * np.tan(q * ts) * np.tan(q * tox) - kox,
                1e-3 / tox, 0.99 * np.pi / (2 * tox))
L_series = L * (1 + (ts**2 + tox**2) / (6 * L**2))
assert abs(L_2d * q_root - 1) < 5e-4
assert abs(L_series * q_root - 1) < 5e-4

# Scaling: a different stack
ts_b, tox_b = 20 * nm, 25 * nm
L_b = length(ts_b, tox_b)
L_b_2d, _ = solve_field(ts_b, tox_b)
assert abs(L_b_2d / L_b - 1) < 0.02

# Interface resistance
L_int = np.sqrt(ks * ts * (tox / kox + 2 * R_int))
L_int_2d, _ = solve_field(ts, tox, resistance=R_int)
assert abs(L_int_2d / L_int - 1) < 0.02
assert L_int_2d > L_2d

# Oxide cover below a cold metal plane
L_cover, rise_cover = solve_field(ts, tox, top=cover)
q_cover = brentq(lambda q: ks * ts * q - kox / np.tan(q * tox)
                 - kox / np.tan(q * cover), 1e-3 / cover, 0.999 * np.pi / cover)
assert abs(L_cover * q_cover - 1) < 0.01
L_parallel = np.sqrt(ks * ts / (kox / tox + kox / cover))
assert L_parallel < L < L_cover          # vertical-only cover has wrong sign


# Substrate: surface flux from the film spreads into a half-space
def substrate_rise(x):
    def integrand(u):
        distance = max(abs(x / L - u), 1e-14)
        return np.exp(-abs(u)) / 2 * np.arcsinh(width / (2 * L * distance))
    edges = sorted({-30.0, 0.0, x / L, 30.0})
    total = sum(quad(integrand, a, b, limit=200)[0]
                for a, b in zip(edges[:-1], edges[1:]))
    return P * total / (np.pi * k_sub)


sub_0, sub_3 = substrate_rise(0.0), substrate_rise(3 * L)
sub_formula = P / (np.pi * k_sub) * (np.log(width / L) + np.euler_gamma)
assert abs(sub_formula / sub_0 - 1) < 0.01
crossing = brentq(lambda x: peak * np.exp(-x / L) - substrate_rise(x), L, 6 * L)

# Conductivity taken as proportional to 1/T, evaluated at the hot spot
L_hot = L * np.sqrt(T0 / (T0 + peak))

# Grey phonons: beams in an exponentially decaying temperature profile.
# Loss of phonons to the oxide in flight is left out; it can cancel the
# increase found here, so the sign of the shift in L stays open.
mfp = mfp_bulk * ks / k_sub
a = mfp / L
k_factor = 3 / (2 * a) * quad(lambda mu: mu / (1 - a * mu), -1, 1)[0]
assert abs(k_factor - (1 + 3 * a**2 / 5)) < 3e-3

# Slowest relaxation of the laterally uniform film and oxide
matrix, _, in_film, dz = vertical_operator(ts, tox)
capacity = np.where(in_film > 0, C_s, C_ox) * dz
tau = 1 / eigh(matrix, np.diag(capacity), eigvals_only=True)[0]
tau_formula = (C_s * ts + C_ox * tox / 3) * tox / kox
assert abs(tau_formula / tau - 1) < 0.05


def show(label, value, unit, digits=1):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("film thickness", ts / nm, "nm", 0)
show("film conductivity", ks, "W/mK", 0)
show("oxide thickness", tox / nm, "nm", 0)
show("oxide conductivity", kox, "W/mK")
show("source power per length", P * 1e-3, "mW/um")
show("source width", width * 1e6, "um", 0)
show("ambient temperature", T0, "K", 0)
show("L squared", L**2 / nm**2, "nm2", 0)
show("decay length L, film equation", L / nm, "nm")
show("decay length, two-dimensional field", L_2d / nm, "nm")
show("decay length, tangent condition", 1 / q_root / nm, "nm")
show("decay length, series correction", L_series / nm, "nm")
show("distance to 1/e of peak, 2D field", e_fold(film_rise) / nm, "nm")
for multiple in (0, 1, 2, 3):
    show(f"rise at {multiple} L, film equation", peak * np.exp(-multiple), "K", 2)
    show(f"rise at {multiple} L, 2D field", film_rise(multiple * L), "K", 2)
show("second stack, film thickness", ts_b / nm, "nm", 0)
show("second stack, oxide thickness", tox_b / nm, "nm", 0)
show("second stack, L from film equation", L_b / nm, "nm")
show("second stack, L from 2D field", L_b_2d / nm, "nm")
show("oxide resistance t_ox/k_ox", tox / kox * 1e9, "1e-9 m2K/W")
show("rough resistance per interface", R_int * 1e9, "1e-9 m2K/W")
show("L with interfaces, formula", L_int / nm, "nm")
show("L with interfaces, 2D field", L_int_2d / nm, "nm")
show("rough substrate conductivity", k_sub, "W/mK", 0)
show("substrate rise at centre, quadrature", sub_0, "K", 2)
show("substrate rise at centre, formula", sub_formula, "K", 2)
show("substrate rise at 3 L", sub_3, "K", 2)
show("substrate rise equals film law at", crossing / nm, "nm", 0)
show("cover thickness", cover / nm, "nm", 0)
show("slowest decay length with cover", L_cover / nm, "nm")
show("vertical-only cover estimate (wrong)", L_parallel / nm, "nm")
show("peak rise with cover", rise_cover(0), "K", 2)
show("distance to 1/e of peak with cover", e_fold(rise_cover) / nm, "nm")
show("L with conductivity at hot spot", L_hot / nm, "nm")
show("rough bulk phonon mean free path", mfp_bulk / nm, "nm", 0)
show("rough film phonon mean free path", mfp / nm, "nm", 0)
show("mean free path over L", a, "", 3)
show("grey-phonon conductivity factor", k_factor, "", 3)
show("L with grey-phonon factor", L * np.sqrt(k_factor) / nm, "nm")
show("rough film heat capacity", C_s * 1e-6, "MJ/m3K", 2)
show("rough oxide heat capacity", C_ox * 1e-6, "MJ/m3K", 2)
show("slowest relaxation time, modes", tau * 1e9, "ns", 2)
show("slowest relaxation time, formula", tau_formula * 1e9, "ns", 2)
print("verified")
```

It prints:

```
film thickness: 50 nm
film conductivity: 50 W/mK
oxide thickness: 100 nm
oxide conductivity: 1.4 W/mK
source power per length: 0.2 mW/um
source width: 10 um
ambient temperature: 300 K
L squared: 178571 nm2
decay length L, film equation: 422.6 nm
decay length, two-dimensional field: 427.5 nm
decay length, tangent condition: 427.5 nm
decay length, series correction: 427.5 nm
distance to 1/e of peak, 2D field: 427.0 nm
rise at 0 L, film equation: 16.90 K
rise at 0 L, 2D field: 16.80 K
rise at 1 L, film equation: 6.22 K
rise at 1 L, 2D field: 6.25 K
rise at 2 L, film equation: 2.29 K
rise at 2 L, 2D field: 2.32 K
rise at 3 L, film equation: 0.84 K
rise at 3 L, 2D field: 0.86 K
second stack, film thickness: 20 nm
second stack, oxide thickness: 25 nm
second stack, L from film equation: 133.6 nm
second stack, L from 2D field: 134.9 nm
oxide resistance t_ox/k_ox: 71.4 1e-9 m2K/W
rough resistance per interface: 5.0 1e-9 m2K/W
L with interfaces, formula: 451.2 nm
L with interfaces, 2D field: 456.1 nm
rough substrate conductivity: 150 W/mK
substrate rise at centre, quadrature: 1.59 K
substrate rise at centre, formula: 1.59 K
substrate rise at 3 L: 0.93 K
substrate rise equals film law at: 1215 nm
cover thickness: 1000 nm
slowest decay length with cover: 462.7 nm
vertical-only cover estimate (wrong): 402.9 nm
peak rise with cover: 15.38 K
distance to 1/e of peak with cover: 416.4 nm
L with conductivity at hot spot: 411.2 nm
rough bulk phonon mean free path: 300 nm
rough film phonon mean free path: 100 nm
mean free path over L: 0.237
grey-phonon conductivity factor: 1.035
L with grey-phonon factor: 429.9 nm
rough film heat capacity: 1.66 MJ/m3K
rough oxide heat capacity: 1.65 MJ/m3K
slowest relaxation time, modes: 10.21 ns
slowest relaxation time, formula: 9.86 ns
verified
```
